# Hyperfine g-factors by projection, applied to alkali ground levels: a numerical check

```python
"""
Result under test: the g-factor of a hyperfine level F, and its alkali form.

H = A I.J + u (gJ Jz + gI Iz), with u = (Bohr magneton) * (magnetic field).
I: nuclear spin, J: electronic angular momentum, F = I + J (units of hbar).
Inside one level F > 0:  J -> a F,  I -> b F,  gF = gJ a + gI b, with
  a = [F(F+1) + J(J+1) - I(I+1)] / [2F(F+1)]
  b = [F(F+1) + I(I+1) - J(J+1)] / [2F(F+1)].
For J = 1/2, I >= 1 and F = I +- 1/2:
  g(+-) = gI +- (gJ - gI)/(2I+1), so that g(+) + g(-) = 2 gI.
The formulas are compared with explicit spin matrices and with energies
obtained by diagonalization.
"""
import numpy as np
from scipy import constants


def spin_matrices(s):
    """x, y, z matrices of a spin s, with m running from s down to -s."""
    m = s - np.arange(int(round(2 * s)) + 1)
    raising = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2 + 0j,
            (raising - raising.T) / 2j,
            np.diag(m) + 0j]


def coupled_spins(i, j):
    """Components of I and of J on the product space."""
    one_i = np.eye(int(round(2 * i)) + 1)
    one_j = np.eye(int(round(2 * j)) + 1)
    return ([np.kron(c, one_j) for c in spin_matrices(i)],
            [np.kron(one_i, c) for c in spin_matrices(j)])


def dot(v, w):
    return sum(p @ q for p, q in zip(v, w))


def cross(v, w):
    return [v[(k + 1) % 3] @ w[(k + 2) % 3] - v[(k + 2) % 3] @ w[(k + 1) % 3]
            for k in range(3)]


def level_values(i, j):
    return np.arange(abs(i - j), i + j + 0.5)


def weights(f, i, j):
    """Projection weights a (for J) and b (for I) of a level f > 0."""
    ff, ii, jj = f * (f + 1), i * (i + 1), j * (j + 1)
    return (ff + jj - ii) / (2 * ff), (ff + ii - jj) / (2 * ff)


def energies(i, j, g_j, g_i, a_hfs, u):
    """Diagonalize H for each m; returns {(F, m): energy}, for a_hfs > 0.

    At weak field the energies of given m increase with F.
    """
    nuc, ele = coupled_spins(i, j)
    h = a_hfs * dot(nuc, ele) + u * (g_j * ele[2] + g_i * nuc[2])
    m_diag = np.diag(nuc[2] + ele[2]).real
    result = {}
    for m in np.arange(-(i + j), i + j + 0.5):
        idx = np.flatnonzero(np.abs(m_diag - m) < 1e-9)
        values = np.linalg.eigvalsh(h[np.ix_(idx, idx)])
        labels = [f for f in level_values(i, j) if f > abs(m) - 1e-9]
        assert len(labels) == len(values)
        for f, e in zip(labels, values):
            result[(float(f), float(m))] = e
    return result


def energy_slopes(i, j, g_j, g_i, u=1e-4):
    """Central-difference derivative of each energy with respect to u."""
    up = energies(i, j, g_j, g_i, 1.0, u)
    down = energies(i, j, g_j, g_i, 1.0, -u)
    return {key: (up[key] - down[key]) / (2 * u) for key in up}


# Operator identities and projection rule, from explicit matrices.
spin_pairs = [(0.5, 0.5), (1, 0.5), (1.5, 0.5), (3.5, 0.5),
              (1, 1), (1.5, 1.5), (2.5, 1.5)]
projection_error = 0.0
for i, j in spin_pairs:
    nuc, ele = coupled_spins(i, j)
    tot = [p + q for p, q in zip(nuc, ele)]
    f_squared = dot(tot, tot)
    w = cross(nuc, ele)
    f_cross_w = cross(tot, w)
    f_dot_j = dot(tot, ele)
    for k in range(3):
        commutator = f_squared @ ele[k] - ele[k] @ f_squared
        assert np.allclose(commutator, -2j * w[k], atol=1e-11)
        right = tot[k] @ f_dot_j - f_squared @ ele[k]
        assert np.allclose(f_cross_w[k], right, atol=1e-11)
    values, vectors = np.linalg.eigh(f_squared)
    for f in level_values(i, j):
        states = vectors[:, np.abs(values - f * (f + 1)) < 1e-6]
        assert states.shape[1] == int(round(2 * f)) + 1
        for k in range(3):
            inside_w, inside_j, inside_i, inside_f = [
                states.conj().T @ op @ states
                for op in (w[k], ele[k], nuc[k], tot[k])]
            assert np.allclose(inside_w, 0, atol=1e-11)
            if f == 0:
                assert np.allclose(inside_j, 0, atol=1e-11)
                assert np.allclose(inside_i, 0, atol=1e-11)
            else:
                a, b = weights(f, i, j)
                error = max(np.abs(inside_j - a * inside_f).max(),
                            np.abs(inside_i - b * inside_f).max())
                projection_error = max(projection_error, error)
assert projection_error < 1e-11

# General gF against energy slopes, with a deliberately large nuclear term.
# The tolerance covers the cubic field term left by the central difference.
slope_error = 0.0
for i, j in spin_pairs:
    for (f, m), slope in energy_slopes(i, j, 1.7, -0.3).items():
        if f == 0:
            predicted = 0.0
        else:
            a, b = weights(f, i, j)
            predicted = (1.7 * a - 0.3 * b) * m
        slope_error = max(slope_error, abs(slope - predicted))
assert slope_error < 1e-6

# Alkali ground states: sum and difference of the two measured g-factors,
# trace argument, hyperfine interval and second-order shift.
sum_error = 0.0
for i in np.arange(1, 4.5, 0.5):
    g_j, g_i = 1.7, -0.3
    slopes = energy_slopes(i, 0.5, g_j, g_i)
    m = i - 0.5
    g_plus = slopes[(i + 0.5, m)] / m
    g_minus = slopes[(i - 0.5, m)] / m
    sum_error = max(sum_error, abs(g_plus + g_minus - 2 * g_i))
    assert abs(g_plus - g_minus - 2 * (g_j - g_i) / (2 * i + 1)) < 1e-7

    nuc, ele = coupled_spins(i, 0.5)
    m_diag = np.diag(nuc[2] + ele[2]).real
    for m in np.arange(-(i - 0.5), i):
        idx = np.flatnonzero(np.abs(m_diag - m) < 1e-9)
        assert len(idx) == 2
        assert abs(np.diag(ele[2])[idx].sum()) < 1e-12
        assert abs(np.diag(nuc[2])[idx].sum() - 2 * m) < 1e-12

    u = 1e-3
    zero = energies(i, 0.5, g_j, g_i, 1.0, 0.0)
    up = energies(i, 0.5, g_j, g_i, 1.0, u)
    down = energies(i, 0.5, g_j, g_i, 1.0, -u)
    gap = i + 0.5
    assert abs(zero[(i + 0.5, i - 0.5)] - zero[(i - 0.5, i - 0.5)] - gap) < 1e-12
    for (f, m), e0 in zero.items():
        sign = 1 if f > i else -1
        second = sign * (u * (g_j - g_i))**2 * (0.25 - (m / (2*i + 1))**2) / gap
        even_part = (up[(f, m)] + down[(f, m)]) / 2 - e0
        assert abs(even_part - second) < 1e-11
assert sum_error < 1e-7

# A large nuclear term gives both levels the same sign of g.
large_g_i = 0.5
same_sign = energy_slopes(1.5, 0.5, 2.0, large_g_i)
same_plus, same_minus = same_sign[(2.0, 1.0)], same_sign[(1.0, 1.0)]
assert same_plus > 0 and same_minus > 0
assert abs(large_g_i) > abs(2.0 - large_g_i) / 4

# Worked example: model alkali atom, energies in eV.
i, j = 1.5, 0.5
g_j, g_i = 2.0, -0.001
a_hfs, u = 1e-5, 1e-8
zero = energies(i, j, g_j, g_i, a_hfs, 0.0)
field = energies(i, j, g_j, g_i, a_hfs, u)
gap = zero[(2.0, 0.0)] - zero[(1.0, 0.0)]
x = (g_j - g_i) * u / gap
mass_ratio = constants.m_e / constants.m_p
mhz_per_ev = constants.e / constants.h * 1e-6

print("Model alkali atom")
print(f"I = {i}, J = {j}, g_J = {g_j}, g_I = {g_i}")
print(f"electron/proton mass ratio = {mass_ratio:.3e}")
print(f"A = {a_hfs:.3e} eV")
print(f"mu_B B = {u:.3e} eV")
print(f"zero-field energy F=2: {zero[(2.0, 0.0)]:.4e} eV")
print(f"zero-field energy F=1: {zero[(1.0, 0.0)]:.4e} eV")
print(f"hyperfine interval = {gap:.4e} eV")
print(f"(g_J-g_I) mu_B B / interval = {x:.4e}")
g_level = {}
for f in (2.0, 1.0):
    a, b = weights(f, i, j)
    g_level[f] = g_j * a + g_i * b
    spacing = g_level[f] * u
    print(f"F={f:.0f}: a = {a:+.4f}, b = {b:+.4f}, g_F = {g_level[f]:+.5f}")
    print(f"F={f:.0f}: g_F mu_B B = {spacing:+.5e} eV"
          f" = {spacing * mhz_per_ev:+.4f} MHz")
print(f"g_F(F=2) + g_F(F=1) = {g_level[2.0] + g_level[1.0]:+.5f}")
print(f"(g_J-g_I)/(2I+1) = {(g_j - g_i) / (2 * i + 1):.5f}")

print("Shifts in eV: F, m, first order, second order, diagonalized")
for f in (2.0, 1.0):
    for m in np.arange(-f, f + 0.5):
        first = g_level[f] * u * m
        sign = 1 if f > i else -1
        second = sign * (u * (g_j - g_i))**2 * (0.25 - (m / (2*i + 1))**2) / gap
        exact = field[(f, float(m))] - zero[(f, float(m))]
        # The remainder starts at third order in x.
        assert abs(exact - first - second) < gap * x**3
        print(f"{f:.0f} {m:+.0f} {first:+.5e} {second:+.3e} {exact:+.5e}")

print(f"Same-sign case, I = 1.5, g_J = 2.0, g_I = {large_g_i}:")
print(f"g_F(F=2) = {same_plus:+.4f}, g_F(F=1) = {same_minus:+.4f}")
print(f"largest projection-rule error = {projection_error:.1e}")
print(f"largest energy-slope error = {slope_error:.1e}")
print(f"largest error of g(+) + g(-) = 2 g_I: {sum_error:.1e}")
print("PASS")
```

Running it gives:

```
Model alkali atom
I = 1.5, J = 0.5, g_J = 2.0, g_I = -0.001
electron/proton mass ratio = 5.446e-04
A = 1.000e-05 eV
mu_B B = 1.000e-08 eV
zero-field energy F=2: 7.5000e-06 eV
zero-field energy F=1: -1.2500e-05 eV
hyperfine interval = 2.0000e-05 eV
(g_J-g_I) mu_B B / interval = 1.0005e-03
F=2: a = +0.2500, b = +0.7500, g_F = +0.49925
F=2: g_F mu_B B = +4.99250e-09 eV = +1.2072 MHz
F=1: a = -0.2500, b = +1.2500, g_F = -0.50125
F=1: g_F mu_B B = -5.01250e-09 eV = -1.2120 MHz
g_F(F=2) + g_F(F=1) = -0.00200
(g_J-g_I)/(2I+1) = 0.50025
Shifts in eV: F, m, first order, second order, diagonalized
2 -2 -9.98500e-09 +0.000e+00 -9.98500e-09
2 -1 -4.99250e-09 +3.754e-12 -4.98874e-09
2 +0 +0.00000e+00 +5.005e-12 +5.00500e-12
2 +1 +4.99250e-09 +3.754e-12 +4.99625e-09
2 +2 +9.98500e-09 +0.000e+00 +9.98500e-09
1 -1 +5.01250e-09 -3.754e-12 +5.00874e-09
1 +0 -0.00000e+00 -5.005e-12 -5.00500e-12
1 +1 -5.01250e-09 -3.754e-12 -5.01625e-09
Same-sign case, I = 1.5, g_J = 2.0, g_I = 0.5:
g_F(F=2) = +0.8750, g_F(F=1) = +0.1250
largest projection-rule error = 2.6e-15
largest energy-slope error = 1.3e-08
largest error of g(+) + g(-) = 2 g_I: 3.4e-12
PASS
```
